**Valley-orbit coupling of an isocoric phosphorus donor in silicon**

The program computes the first-order shifts of the A1, E and T2 levels as |F(0)|² times J₀+J_g+4J_f, J₀+J_g−2J_f and J₀−J_g. Here F is the effective-mass envelope, and J₀, J_g and J_f are integrals of the screened donor potential within one valley, between opposite valleys and between perpendicular valleys. It asserts that inward integration of the Thomas-Fermi equation recovers the bare charge and that radial quadrature reproduces the Fourier-space potential. It also asserts that diagonalizing the six-valley matrix gives the symmetry formulas, with A1 lowest, and that a real-space integral agrees with the plane-wave sum for the short-range A1 part. Further assertions cover the core residual, the envelope energy, the forbidden umklapp term and the leading contraction law. The output shows an A1 shift of −3.3 meV, against −0.17 meV when the static dielectric constant is used at every wavevector. The first-order A1 level, −34.5 meV, remains well above the rough measured level of −45 meV, so the model shows the mechanism without reproducing the full binding.

## Program and output

```python
"""Isocoric phosphorus donor in silicon: the incompletely screened Coulomb
potential couples six valleys and lowers A1 below E and T2.
Result under test: first-order shifts are |F(0)|^2 times
A1: J0+Jg+4Jf, E: J0+Jg-2Jf, T2: J0-Jg.
F: effective-mass envelope; J0, Jg, Jf: same-valley, opposite-valley and
perpendicular-valley integrals of the screened potential (eV nm^3).
U: electron potential energy; k: Thomas-Fermi wavevector; R: screening radius.
Lengths are in nm and energies in eV unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
h2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
bohr = sc.value('Bohr radius') * 1e9
rydberg = sc.value('Rydberg constant times hc in eV')
lattice, eps_s, mt, ml = 0.543, 11.4, 0.19, 0.92
unit_k = 2 * np.pi / lattice


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


# Compare the neon-like ionic cores of silicon and phosphorus.
def ion_core(symbol, charge):
    mol = gto.M(atom=f'{symbol} 0 0 0', charge=charge, spin=0,
                basis='unc-cc-pvtz', verbose=0)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    return mol, mf.make_rdm1()


def ion_charge(core, r_bohr):
    mol, density = core
    with mol.with_rinv_origin((0.0, 0.0, r_bohr)):
        repulsion = np.einsum('ij,ji', density, mol.intor('int1e_rinv'))
    return mol.atom_charge(0) - r_bohr * repulsion


si_core, p_core = ion_core('Si', 4), ion_core('P', 5)


def charge_difference(r_nm):
    return ion_charge(p_core, r_nm / bohr) - ion_charge(si_core, r_nm / bohr)


r2_si, r2_p = [np.einsum('ij,ji', d, m.intor('int1e_r2')) * bohr**2
               for m, d in (si_core, p_core)]
core_contact = coulomb * 2 * np.pi / 3 * (r2_si - r2_p)
x, wx = np.polynomial.legendre.leggauss(48)
rc, wc = 0.15 * (x + 1), 0.15 * wx
core_quad = sum(w * 4 * np.pi * r * coulomb * (1 - charge_difference(r))
                for r, w in zip(rc, wc))
assert abs(charge_difference(0.10) - 1) < 0.01
assert abs(core_quad / core_contact - 1) < 0.01

# Thomas-Fermi screening by the 32 valence electrons of the cubic cell.
k_fermi = (3 * np.pi**2 * 32 / lattice**3)**(1 / 3)
k_tf = np.sqrt(4 * k_fermi / (np.pi * bohr))
kr_root = brentq(lambda y: np.sinh(y) / y - eps_s, 0.1, 20)
radius = kr_root / k_tf


def inverse_eps(q, k=k_tf):
    rad = kr_root / k
    return (k**2 * np.sinc(q * rad / np.pi) / eps_s + q**2) / (k**2 + q**2)


def kernel(q, k=k_tf, part='full'):
    """Fourier potential; q=0 keeps only the short-range excess."""
    zero = q < 1e-6
    qs = np.where(zero, 1.0, q)
    inv = inverse_eps(qs, k)
    if part == 'short':
        inv = inv - 1 / eps_s
    if part == 'uniform':
        inv = np.full_like(qs, 1 / eps_s)
    rad = kr_root / k
    limit = (1 - 1 / eps_s) / k**2 - rad**2 / (6 * eps_s)
    if part == 'uniform':
        limit = 0.0
    return -4 * np.pi * coulomb * np.where(zero, limit, inv / qs**2)


def screened_u(r):
    return -coulomb * (np.sinh(k_tf * (radius - r)) / (r * np.sinh(kr_root))
                       + 1 / (eps_s * radius))


rn, wn = radius * (x + 1) / 2, radius * wx / 2
short_u = screened_u(rn) + coulomb / (eps_s * rn)
assert np.all(short_u < 0)

edge_u = -coulomb / (eps_s * radius)
ode = solve_ivp(lambda r, y: [y[1], k_tf**2 * (y[0] - r * edge_u)],
                (radius, 0), [-coulomb / eps_s, 0], rtol=1e-10, atol=1e-12)
assert abs(ode.y[0, -1] / -coulomb - 1) < 1e-6


def envelope_kernel(q, decay):
    """Radial transform of U times exp(-decay*r), by quadrature."""
    flat = q.ravel()
    zero = flat < 1e-6
    qs = np.where(zero, 1.0, flat)
    weight = 4 * np.pi * wn * rn**2 * np.exp(-decay * rn)
    inner = np.sinc(qs[:, None] * rn / np.pi) @ (weight * screened_u(rn))
    tail = np.exp((1j * qs - decay) * radius) / (decay - 1j * qs)
    total = inner - 4 * np.pi * coulomb / eps_s * tail.imag / qs
    return np.where(zero, weight @ short_u, total).reshape(q.shape)


q_test = np.array([0.0, 3.0, 8.0, 14.0, 25.0, 60.0])
assert np.allclose(envelope_kernel(q_test, 0.0), kernel(q_test),
                   rtol=1e-6, atol=1e-9)

# Bloch functions from a local pseudopotential, with an atom at the origin.
grid = np.array(np.meshgrid(*[np.arange(-7, 8)] * 3, indexing='ij'))
grid = grid.reshape(3, -1).T
parity = grid % 2
grid = grid[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
form_factor = np.zeros(2000)
form_factor[[3, 8, 11]] = np.array([-0.21, 0.04, 0.08]) * rydberg


def bands(k_reduced, vectors=False):
    p = grid + np.asarray(k_reduced)
    keep = np.sum(p**2, axis=1) <= 21.0
    g, p = grid[keep], p[keep]
    dg = g[:, None] - g[None, :]
    structure = 0.5 * (1 + np.exp(-0.5j * np.pi * dg.sum(axis=2)))
    ham = form_factor[np.sum(dg**2, axis=2)] * structure
    ham = ham + np.diag(h2m * unit_k**2 * np.sum(p**2, axis=1))
    if not vectors:
        return np.linalg.eigvalsh(ham)
    coeff = np.linalg.eigh(ham)[1][:, 4]
    at_donor = coeff.sum()
    assert abs(at_donor) > 1e-3
    return p * unit_k, coeff * np.conj(at_donor) / abs(at_donor)


edge = minimize_scalar(lambda z: bands([0, 0, z])[4], bounds=(0.70, 0.98),
                       method='bounded', options={'xatol': 1e-6})
k0 = edge.x
gap = edge.fun - bands([0, 0, 0])[3]
assert 0.75 < k0 < 0.95 and 0.4 < gap < 1.6
valleys = [bands(sign * k0 * np.eye(3)[axis], True)
           for axis in range(3) for sign in (1, -1)]


def coupling(first, second, function):
    p1, c1 = first
    p2, c2 = second
    q = np.linalg.norm(p2[None, :] - p1[:, None], axis=2)
    return np.conj(c1) @ function(q) @ c2


def bloch_overlap(first, second, reduced_difference):
    p1, c1 = first
    p2, c2 = second
    difference = (p2[None, :] - p1[:, None]) / unit_k
    match = np.max(abs(difference - reduced_difference), axis=2) < 1e-7
    return np.conj(c1) @ match @ c2


def valley_matrix(function):
    return np.array([[coupling(v, w, function) for w in valleys]
                     for v in valleys])


matrix = valley_matrix(kernel)
j0, jg, jf = matrix[0, 0].real, matrix[0, 1].real, matrix[0, 2].real
j_a1, j_e, j_t2 = j0 + jg + 4 * jf, j0 + jg - 2 * jf, j0 - jg
assert np.max(abs(matrix.imag)) < 1e-7
assert np.allclose(np.linalg.eigvalsh(matrix),
                   np.sort([j_a1, j_e, j_e, j_t2, j_t2, j_t2]), atol=1e-6)
assert j_a1 < 0 and j_a1 < min(j_e, j_t2)

overlap_g = bloch_overlap(valleys[4], valleys[5], [0, 0, -2 * k0])
overlap_f = bloch_overlap(valleys[0], valleys[2], [-k0, k0, 0])
forbidden = bloch_overlap(valleys[4], valleys[5], [0, 0, 2 - 2 * k0])
assert abs(forbidden) < 1e-7

uniform_a1 = valley_matrix(lambda q: kernel(q, part='uniform')).sum().real / 6
assert j_a1 < 2 * uniform_a1

# Integrate the A1 density directly over the incompletely screened sphere.
short_a1 = valley_matrix(lambda q: kernel(q, part='short')).sum().real / 6
ct, wt = np.polynomial.legendre.leggauss(24)
angles = 2 * np.pi * np.arange(48) / 48
cosine, phi = np.meshgrid(ct, angles, indexing='ij')
sine = np.sqrt(1 - cosine**2)
directions = np.stack([sine * np.cos(phi), sine * np.sin(phi), cosine],
                      axis=-1).reshape(-1, 3)
solid_weight = np.repeat(wt, 48) * 2 * np.pi / 48
real_a1 = 0.0
vanishing = 0.0
for r, w, u in zip(rn, wn, short_u):
    psi = sum(np.exp(1j * (r * directions) @ p.T) @ c for p, c in valleys)
    real_a1 += w * r**2 * u * (solid_weight @ abs(psi)**2) / 6
assert abs(real_a1 / short_a1 - 1) < 1e-3
donor_values = np.array([c.sum() for p, c in valleys])
donor_density = abs(donor_values[0])**2
a1_density = abs(donor_values.sum())**2 / 6
assert abs(a1_density / donor_density - 6) < 1e-6
eigenvectors = np.linalg.eigh(matrix)[1]
vanishing = np.max(abs(donor_values @ eigenvectors[:, 1:]))
assert vanishing < 1e-6


# Single-valley variational envelope and a larger Gaussian-basis check.
def kinetic(a, b):
    return h2m * (2 / (3 * mt * a**2) + 1 / (3 * ml * b**2))


def emt_energy(a, b):
    kappa = np.sqrt(1 - (b / a)**2)
    return kinetic(a, b) - coulomb / eps_s * np.arcsin(kappa) / (a * kappa)


fit = minimize(lambda y: emt_energy(y[0], y[0] * y[1]), [2.4, 0.57],
               method='Nelder-Mead', options={'xatol': 1e-9, 'fatol': 1e-14})
a_env, b_env = fit.x[0], fit.x[0] * fit.x[1]
binding = -fit.fun
density0 = 1 / (np.pi * a_env**2 * b_env)
assert abs(kinetic(a_env, b_env) / binding - 1) < 1e-5

alpha = np.repeat(0.003 * 3.0**np.arange(12), 3)
beta = alpha * np.tile([1.5, 3.0, 6.0], 12)
aa, bb = alpha[:, None] + alpha, beta[:, None] + beta
overlap = np.pi / aa * np.sqrt(np.pi / bb)
kin = h2m * overlap * (4 * np.outer(alpha, alpha) / (mt * aa)
                       + 2 * np.outer(beta, beta) / (ml * bb))
pot = -coulomb / eps_s * 2 * np.pi * np.arctan(np.sqrt((bb - aa) / aa))
pot = pot / np.sqrt(aa * (bb - aa))
norm = 1 / np.sqrt(np.diag(overlap))
scale = np.outer(norm, norm)
levels, states = eigh((kin + pot) * scale, overlap * scale)
basis_density = (norm @ states[:, 0])**2
assert levels[0] <= fit.fun + 1e-6
assert abs(levels[0] / fit.fun - 1) < 0.05
assert 0.8 < basis_density / density0 < 1.5

shift_a1, shift_e, shift_t2 = 1e3 * density0 * np.array([j_a1, j_e, j_t2])

# Sizes of approximations, including the leading envelope contraction.
weak = 0.002 * binding
scaled = minimize_scalar(
    lambda s: emt_energy(a_env / s, b_env / s) - weak * s**3,
    bounds=(0.98, 1.02), method='bounded', options={'xatol': 1e-10})
gain = -scaled.fun - binding - weak
assert abs(gain / (9 * weak**2 / (4 * binding)) - 1) < 0.03
contraction = 9 * shift_a1**2 / (4 * binding * 1e3)
decay = 2 / (a_env**2 * b_env)**(1 / 3)
finite = [coupling(valleys[0], valleys[i],
                   lambda q: envelope_kernel(q, decay)).real
          for i in (0, 1, 2)]
finite_a1 = 1e3 * density0 * (finite[0] + finite[1] + 4 * finite[2])
screen_range = []
for factor in (0.9, 1.1):
    terms = [coupling(valleys[0], valleys[i],
                      lambda q: kernel(q, k_tf * factor)).real
             for i in (0, 1, 2)]
    screen_range.append(1e3 * density0 * (terms[0] + terms[1] + 4 * terms[2]))
core_shift = 1e3 * density0 * a1_density * core_contact
thermal = 1e3 * sc.k * 20 / sc.e

show('Lattice constant', lattice, 'nm', 3)
show('Static dielectric constant', eps_s, '', 1)
show('Transverse mass', mt, 'm_e', 2)
show('Longitudinal mass', ml, 'm_e', 2)
for index in (3, 8, 11):
    show(f'Form factor G2={index}', form_factor[index] / rydberg, 'Ry', 2)
show('P-Si charge at 0.05 nm', charge_difference(0.05), 'e')
show('P-Si charge at 0.10 nm', charge_difference(0.10), 'e')
show('Core residual integral', core_contact, 'eV nm^3', 5)
show('Valence Fermi wavevector', k_fermi, 'nm^-1', 3)
show('Thomas-Fermi wavevector', k_tf, 'nm^-1', 3)
show('Screening radius', radius, 'nm')
show('Bond length', np.sqrt(3) * lattice / 4, 'nm')
q_g, q_f = 2 * k0 * unit_k, np.sqrt(2) * k0 * unit_k
show('Valley position', k0, '2pi/a')
show('Pseudopotential gap', gap, 'eV', 3)
show('Opposite-valley q', q_g, 'nm^-1', 3)
show('Perpendicular-valley q', q_f, 'nm^-1', 3)
show('Dielectric function, opposite', 1 / inverse_eps(q_g), '', 3)
show('Dielectric function, perpendicular', 1 / inverse_eps(q_f), '', 3)
show('Direct Bloch overlap, opposite', overlap_g.real)
show('Direct Bloch overlap, perpendicular', overlap_f.real)
print(f'Forbidden umklapp overlap: {abs(forbidden):.1e}')
show('One-valley density at donor', donor_density, 'cell mean')
show('A1 density at donor', a1_density, 'cell mean')
show('Envelope radius a', a_env, 'nm', 3)
show('Envelope radius b', b_env, 'nm', 3)
show('Envelope density at donor', density0, 'nm^-3', 5)
show('Effective-mass binding', binding * 1e3, 'meV', 2)
show('Gaussian-basis binding', -levels[0] * 1e3, 'meV', 2)
show('Gaussian/variational density', basis_density / density0, '', 3)
show('J0', j0, 'eV nm^3', 5)
show('Jg', jg, 'eV nm^3', 5)
show('Jf', jf, 'eV nm^3', 5)
show('A1 integral', j_a1, 'eV nm^3', 5)
show('A1 short-range integral', short_a1, 'eV nm^3', 5)
show('Same, real-space quadrature', real_a1, 'eV nm^3', 5)
show('A1 shift', shift_a1, 'meV', 3)
show('E shift', shift_e, 'meV', 3)
show('T2 shift', shift_t2, 'meV', 3)
show('A1 shift, uniform screening', 1e3 * density0 * uniform_a1, 'meV', 3)
show('A1 intravalley part', 1e3 * density0 * j0, 'meV', 3)
show('A1 intervalley part', 1e3 * density0 * (jg + 4 * jf), 'meV', 3)
show('First-order A1 level', -1e3 * binding + shift_a1, 'meV', 2)
show('First-order E level', -1e3 * binding + shift_e, 'meV', 2)
show('First-order T2 level', -1e3 * binding + shift_t2, 'meV', 2)
show('A1 shift, decaying envelope', finite_a1, 'meV', 3)
show('A1 shift, Gaussian density', 1e3 * basis_density * j_a1, 'meV', 3)
show('Leading contraction gain', contraction, 'meV', 3)
show('Core residual, pseudo-density', core_shift, 'meV', 3)
show('A1 shift, k_TF reduced 10%', screen_range[0], 'meV', 3)
show('A1 shift, k_TF raised 10%', screen_range[1], 'meV', 3)
show('Thermal energy at 20 K', thermal, 'meV', 3)
print('PASS')
```

Output:

```
Lattice constant: 0.543 nm
Static dielectric constant: 11.4
Transverse mass: 0.19 m_e
Longitudinal mass: 0.92 m_e
Form factor G2=3: -0.21 Ry
Form factor G2=8: 0.04 Ry
Form factor G2=11: 0.08 Ry
P-Si charge at 0.05 nm: 0.9567 e
P-Si charge at 0.10 nm: 0.9998 e
Core residual integral: 0.00449 eV nm^3
Valence Fermi wavevector: 18.088 nm^-1
Thomas-Fermi wavevector: 20.862 nm^-1
Screening radius: 0.2237 nm
Bond length: 0.2351 nm
Valley position: 0.8536 2pi/a
Pseudopotential gap: 0.814 eV
Opposite-valley q: 19.754 nm^-1
Perpendicular-valley q: 13.968 nm^-1
Dielectric function, opposite: 2.161
Dielectric function, perpendicular: 3.227
Direct Bloch overlap, opposite: -0.1589
Direct Bloch overlap, perpendicular: 0.4170
Forbidden umklapp overlap: 1.0e-14
One-valley density at donor: 0.7698 cell mean
A1 density at donor: 4.6188 cell mean
Envelope radius a: 2.373 nm
Envelope radius b: 1.361 nm
Envelope density at donor: 0.04152 nm^-3
Effective-mass binding: 31.19 meV
Gaussian-basis binding: 31.23 meV
Gaussian/variational density: 0.976
J0: -0.02004 eV nm^3
Jg: -0.00827 eV nm^3
Jf: -0.01282 eV nm^3
A1 integral: -0.07960 eV nm^3
A1 short-range integral: -0.07543 eV nm^3
Same, real-space quadrature: -0.07543 eV nm^3
A1 shift: -3.305 meV
E shift: -0.111 meV
T2 shift: -0.489 meV
A1 shift, uniform screening: -0.173 meV
A1 intravalley part: -0.832 meV
A1 intervalley part: -2.473 meV
First-order A1 level: -34.49 meV
First-order E level: -31.30 meV
First-order T2 level: -31.67 meV
A1 shift, decaying envelope: -3.159 meV
A1 shift, Gaussian density: -3.227 meV
Leading contraction gain: 0.788 meV
Core residual, pseudo-density: 0.862 meV
A1 shift, k_TF reduced 10%: -3.732 meV
A1 shift, k_TF raised 10%: -2.942 meV
Thermal energy at 20 K: 1.723 meV
PASS
```
